# Oscillator strengths from the ground state of hydrogen: verification in Python

```python
# Hydrogen 1s -> p oscillator strengths (nonrelativistic, fixed nucleus, Hartree units).
# Definition: f = (2/3) w R^2, w = E - E_1s, R = int u_p r u_1s dr, u_1s = 2 r exp(-r).
# Claims: f_n = (2^8/3) n^5 (n-1)^(2n-4)/(n+1)^(2n+4), f_2 = 2^13/3^9,
#  df/dE = (2^8/3) exp(-4 atan(k)/k)/((1+k^2)^4 (1-exp(-2 pi/k))), E = k^2/2,
#  sum f_n = 0.565, int df/dE dE = 0.435, total 1 (Thomas-Reiche-Kuhn, TRK).
# u = r^2 exp(-kap r) M(2-1/kap,4,2 kap r): regular p solution, kap = 1/n or -ik.
# J(p) = int r e^{-pr} u dr, K = int r^2 e^{-r} u dr, N^2: normalisation factor,
# A: asymptotic amplitude of u, g_n = n^3 f_n, g0 its limit, S(q) = sum f w^q.
import numpy as np, sympy as sp, mpmath as mp
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants
mp.mp.dps = 25
Q = sp.Rational
r, x = sp.symbols('r x', positive=True)

def f_exact(n): return Q(256, 3)*n**5*Q((n-1)**(2*n-4), (n+1)**(2*n+4))
def f_line(n):
    n = mp.mpf(n)
    return mp.mpf(256)/3*n**5*(n-1)**(2*n-4)/(n+1)**(2*n+4)
def dfdE(k):
    k = mp.mpf(k)
    return mp.mpf(256)/3*mp.exp(-4*mp.atan(k)/k)/((1+k*k)**4*(-mp.expm1(-2*mp.pi/k)))
def K_cont(k): return 12*(1+k*k)**-3*mp.exp(-2*mp.atan(k)/k)
def J_cont(k, p): return 6*(p*p+k*k)**-2*mp.exp(-2*mp.atan(k/p)/k)
def A_cont(k): return 3*mp.exp(-mp.pi/(2*k))/(k*k*abs(mp.gamma(2+1j/k)))
def N2_cont(k): return mp.mpf(4)/9*(1+k*k)/(-mp.expm1(-2*mp.pi/k))

# angular selection rule by quadrature
ct, wt = np.polynomial.legendre.leggauss(6)
phis = 2*np.pi*np.arange(8)/8
for l in range(4):
    for m in range(-l, l+1):
        val = sum(w*c*complex(mp.spherharm(l, m, np.arccos(c), ph)).conjugate()
                  for c, w in zip(ct, wt) for ph in phis)*(2*np.pi/8)/np.sqrt(4*np.pi)
        if (l, m) == (1, 0):
            angular = val.real
            assert abs(val - 3**-0.5) < 1e-12
        else:
            assert abs(val) < 1e-12

# TRK: double commutator and radial form
X, Y, Zc = sp.symbols('X Y Zc', real=True)
F = sp.Function('F')(X, Y, Zc)
H3 = lambda a: -(a.diff(X, 2)+a.diff(Y, 2)+a.diff(Zc, 2))/2 - a/sp.sqrt(X**2+Y**2+Zc**2)
Hz = lambda a: H3(Zc*a) - Zc*H3(a)
assert sp.expand(Zc*Hz(F) - Hz(Zc*F) - F) == 0
u1s = 2*r*sp.exp(-r); w1 = r*u1s
Hw = sp.simplify(-w1.diff(r, 2)/2 + w1/r**2 - w1/r + w1/2)
assert sp.simplify(Hw - u1s) == 0
trk = Q(2, 3)*sp.integrate(sp.expand(w1*Hw), (r, 0, sp.oo))
assert trk == 1
r2_mean = sp.integrate(r**2*u1s**2, (r, 0, sp.oo))
p2_mean = sp.integrate(sp.expand(u1s.diff(r)**2), (r, 0, sp.oo))

# bound states: exact integrals of the polynomial solutions
def M_poly(n, arg):
    return sum(sp.rf(2-n, j)/(sp.rf(4, j)*sp.factorial(j))*arg**j for j in range(n-1))
def laplace(poly, s):
    return sum(c*sp.factorial(j)/s**(j+1) for (j,), c in sp.Poly(sp.expand(poly), r).terms())
direct = {}
for Z in (1, 3):
    for n in range(2, 11):
        kap = Q(Z, n); P = M_poly(n, 2*kap*r); u = r**2*P*sp.exp(-kap*r)
        assert sp.expand((u.diff(r, 2) + (-kap**2+2*Z/r-2/r**2)*u)*sp.exp(kap*r)) == 0
        norm = laplace(r**4*P**2, 2*kap); K = laplace(r**4*P, Z+kap)
        R2 = 4*Z**3*K**2/norm; omega = (Z**2-kap**2)/2
        assert Q(2, 3)*omega*R2 == f_exact(n)
        if Z == 1:
            direct[n] = (omega, 1/norm, K, R2)
            assert 1/norm == Q(4*(n*n-1), 9*n**5)
            assert K == 12*(1-kap**2)**-3*((1-kap)/(1+kap))**n
            assert R2 == 256*n**7*Q(n-1)**(2*n-5)/Q(n+1)**(2*n+5)
            p = Q(7, 10)
            assert laplace(r**3*P, p+kap) == 6*(p+kap)**(-2-n)*(p-kap)**(n-2)
for m in range(1, 6):
    rod = 6/sp.factorial(m+3)*sp.diff(x**(m+3)*sp.exp(-x), x, m)
    assert sp.expand(rod*sp.exp(x) - x**3*M_poly(m+2, x)) == 0
assert f_exact(2) == Q(2**13, 3**9) and round(float(f_exact(2)), 4) == 0.4162

# continuum: direct integration of u'' = (2/r^2 - 2/r - k^2) u from u ~ r^2
p_test, r0, Rmax = 0.7, 1e-3, 400.0
ode = {}
for k in (0.5, 1.0, 2.5):
    c = [1.0, -0.5]
    for j in range(2, 6):
        c.append(-(2*c[j-1]+k*k*c[j-2])/((j+2)*(j+1)-2))
    y0 = [sum(a*r0**(j+2) for j, a in enumerate(c)),
          sum((j+2)*a*r0**(j+1) for j, a in enumerate(c)), r0**5/5, r0**4/4]
    rhs = lambda t, y: [y[1], (2/t**2-2/t-k*k)*y[0],
                        t*t*np.exp(-t)*y[0], t*np.exp(-p_test*t)*y[0]]
    sol = solve_ivp(rhs, (r0, Rmax), y0, method='DOP853', rtol=1e-11, atol=1e-15,
                    t_eval=[2.0, 7.0, Rmax])
    for t, uval in zip(sol.t[:2], sol.y[0, :2]):
        uM = t*t*mp.exp(1j*k*t)*mp.hyp1f1(2-1j/k, 4, -2j*k*t)
        assert abs(uM - uval) < 1e-7
    uR, dR, Kn, Jn = sol.y[:, -1]
    q = np.sqrt(k*k+2/Rmax-2/Rmax**2)
    An = np.sqrt((uR*uR*q+dR*dR/q)/k)   # local-momentum amplitude, error ~ 1/(k^3 Rmax^2)
    ode[k] = (Kn, An)
    assert abs(Kn/K_cont(k)-1) < 1e-7 and abs(Jn/J_cont(k, p_test)-1) < 1e-7
    assert abs(An/A_cont(k)-1) < 2e-4
    assert abs(2/(np.pi*k)/An**2/N2_cont(k)-1) < 4e-4
    assert abs((1+k*k)/3*4*Kn**2*2/(np.pi*k)/An**2/dfdE(k)-1) < 4e-4
    yv = 1/mp.mpf(k)
    assert abs(abs(mp.gamma(2+1j*yv))**2-(1+yv*yv)*mp.pi*yv/mp.sinh(mp.pi*yv)) < 1e-15
a, zz = mp.mpc(2, -1), mp.mpc(0, -6)
euler = 6/(mp.gamma(a)*mp.gamma(4-a))*mp.quad(
    lambda t: mp.exp(zz*t)*t**(a-1)*(1-t)**(3-a), [0, 0.5, 1])
assert abs(euler-mp.hyp1f1(a, 4, zz)) < 1e-9

# threshold and high-energy behaviour
g0 = mp.mpf(256)/3*mp.exp(-4)
g = lambda n: n**3*f_line(n)
assert all(g(n) > g(n+1) > g0 for n in range(2, 300))
for n in (3, 11, 40):
    ser = mp.fsum(4*(mp.mpf(1)/j-mp.mpf(1)/(2*j+1))*mp.mpf(n)**(-2*j) for j in range(1, 40))
    assert abs(mp.log(g(n)/g0)-ser) < 1e-18
assert abs((g(1000)/g0-1)*1000**2-mp.mpf(8)/3) < 1e-4
assert abs(dfdE(1e-4)/g0-1) < 1e-7
assert abs(dfdE(1e5)*mp.mpf(1e5)**7*3*mp.pi/128-1) < 1e-4

# discrete sum, continuum integral and moments
def S_disc(qq, N=300):
    head = mp.fsum(f_line(n)*((1-mp.mpf(n)**-2)/2)**qq for n in range(2, N+1))
    return head + g0*mp.mpf(2)**-qq*(mp.zeta(3, N+1)+(mp.mpf(8)/3-qq)*mp.zeta(5, N+1))
def theta_integrand(t):
    ctn = mp.cot(t)
    return mp.mpf(256)/3*mp.sin(t)*mp.cos(t)**5*mp.exp(-4*t*ctn)/(-mp.expm1(-2*mp.pi*ctn))
def S_cont(qq):
    return mp.quad(lambda t: theta_integrand(t)*(2*mp.cos(t)**2)**-qq,
                   [0, 0.3, 0.8, 1.2, mp.pi/2], method='gauss-legendre')
disc, cont = S_disc(0), S_cont(0)
assert abs(cont-mp.quad(lambda k: k*dfdE(k), [0, 0.5, 1, 3, 10, mp.inf])) < 1e-9
assert abs(disc+cont-float(trk)) < 1e-9
Sm1, Sp1 = S_disc(-1)+S_cont(-1), S_disc(1)+S_cont(1)
assert abs(Sm1-2*float(r2_mean)/3) < 1e-9 and abs(Sp1-2*float(p2_mean)/3) < 1e-9
head10 = mp.fsum(f_line(n) for n in range(2, 11))
z_lo, z_hi = mp.mpf(1)/(2*11**2)+mp.mpf(1)/(2*11**3), 1/(2*mp.mpf(10.5)**2)
assert z_lo < mp.zeta(3, 11) < z_hi
low, high = head10+g0*z_lo, head10+g(11)*z_hi
assert 0.5645 < low < disc < high < 0.5655 and round(float(cont), 3) == 0.435
nodes = [theta_integrand(j*mp.pi/16) for j in range(1, 8)]   # both endpoints vanish
simpson = mp.pi/48*sum((4 if j % 2 == 0 else 2)*v for j, v in enumerate(nodes))
assert abs(simpson-cont) < 1e-3

# finite-difference diagonalisation in a box (grid errors of order h^2;
# the strength below E=0 also has an error from the finite box radius)
h, box = 0.01, 200.0
rg = h*np.arange(1, int(round(box/h)))
off = -0.5/h**2*np.ones(len(rg)-1)
ds = 1/h**2-1/rg; dp = ds+1/rg**2
Es, vs = eigh_tridiagonal(ds, off, select='i', select_range=(0, 0))
Ep, vp = eigh_tridiagonal(dp, off, select='v', select_range=(-1.0, 0.6))
wv = rg*vs[:, 0]
fb = 2/3*(Ep-Es[0])*(vp.T @ wv)**2
for n in range(2, 6):
    assert abs(fb[n-2]/float(f_line(n))-1) < 1e-3
trk_grid = 2/3*(np.sum((dp-Es[0])*wv**2)+2*np.sum(off*wv[1:]*wv[:-1]))
assert abs(trk_grid-1) < 5e-4
for Et in (0.1, 0.25, 0.5):
    j = int(np.argmin(abs(Ep-Et)))
    spacing = (-Ep[j+2]+8*Ep[j+1]-8*Ep[j-1]+Ep[j-2])/12
    dens, form = fb[j]/spacing, float(dfdE(np.sqrt(2*Ep[j])))
    assert abs(dens/form-1) < 1e-3
cum0 = float(np.interp(0.0, Ep, np.cumsum(fb)-fb/2))
assert abs(cum0-float(disc)) < 3e-4

eV = physical_constants['Hartree energy in eV'][0]
om, N2, K2, R2 = direct[2]
print(f"angular factor <Y10|cos|Y00> = {angular:.6f}")
print(f"TRK radial integral (2/3)<w|H-E|w> = {trk}")
print(f"n=2: omega = {om} hartree = {float(om)*eV:.4f} eV")
print(f"n=2: N^2 = {N2} bohr^-5, K = {K2} = {float(K2):.6f} (a.u.)")
print(f"n=2: R = {float(R2)**0.5:.6f} bohr, R^2 = {R2} = {float(R2):.6f} bohr^2")
print(f"n=2: f = {f_exact(2)} = {float(f_exact(2)):.6f}")
for n in range(2, 11):
    print(f"n={n}: omega = {float(direct[n][0]):.6f} hartree, R^2 = {float(direct[n][3]):.6f}"
          f" bohr^2, f = {float(f_line(n)):.6f}, n^3 f = {float(g(n)):.5f}")
print(f"g0 = df/dE at threshold = {float(g0):.6f} 1/hartree; g_11 = {float(g(11)):.6f}")
print(f"sum f_n, n=2..10 = {float(head10):.6f}")
print(f"sum n^-3, n>=11: lower {float(z_lo):.7f}, upper {float(z_hi):.7f}")
print(f"tail: lower {float(g0*z_lo):.6f}, upper {float(g(11)*z_hi):.6f}")
print(f"discrete sum bracket: {float(low):.6f} to {float(high):.6f}")
print(f"discrete sum = {float(disc):.8f}")
one = mp.mpf(1)
print(f"k=1 1/bohr: E = 0.5 hartree, omega = 1 hartree = {eV:.4f} eV")
print(f"k=1: K formula {float(K_cont(one)):.7f}, ODE {ode[1.0][0]:.7f} (a.u.)")
print(f"k=1: A formula {float(A_cont(one)):.6f}, ODE {ode[1.0][1]:.6f} (a.u.)")
print(f"k=1: N_E^2 = {float(N2_cont(one)):.6f} (a.u.), df/dE = {float(dfdE(1)):.6f} 1/hartree")
for j, v in enumerate(nodes):
    print(f"theta = {j+1} pi/16: integrand = {float(v):.6f}")
print(f"continuum, Simpson 8 intervals = {float(simpson):.5f}")
print(f"continuum, accurate = {float(cont):.8f}")
print(f"discrete + continuum = {float(disc+cont):.10f}")
print(f"S(-1) = {float(Sm1):.8f} 1/hartree, <r^2> = {r2_mean} bohr^2")
print(f"S(+1) = {float(Sp1):.8f} hartree, <p^2> = {p2_mean} bohr^-2")
print(f"box: h = {h} bohr, radius = {box:.0f} bohr, f_2 = {fb[0]:.5f}, f_3 = {fb[1]:.5f}")
print(f"box: strength below E=0 = {cum0:.4f}, TRK total = {trk_grid:.4f}")
print(f"box: E = {Ep[j_last]:.5f} hartree, df/dE = {dens:.5f}, formula {form:.5f} 1/hartree"
      if (j_last := int(np.argmin(abs(Ep-0.5)))) else "")
print("PASS")
```

Running it gives:

```
angular factor <Y10|cos|Y00> = 0.577350
TRK radial integral (2/3)<w|H-E|w> = 1
n=2: omega = 3/8 hartree = 10.2043 eV
n=2: N^2 = 1/24 bohr^-5, K = 256/81 = 3.160494 (a.u.)
n=2: R = 1.290266 bohr, R^2 = 32768/19683 = 1.664787 bohr^2
n=2: f = 8192/19683 = 0.416197
n=2: omega = 0.375000 hartree, R^2 = 1.664787 bohr^2, f = 0.416197, n^3 f = 3.32957
n=3: omega = 0.444444 hartree, R^2 = 0.266968 bohr^2, f = 0.079102, n^3 f = 2.13574
n=4: omega = 0.468750 hartree, R^2 = 0.092771 bohr^2, f = 0.028991, n^3 f = 1.85543
n=5: omega = 0.480000 hartree, R^2 = 0.043557 bohr^2, f = 0.013938, n^3 f = 1.74229
n=6: omega = 0.486111 hartree, R^2 = 0.024067 bohr^2, f = 0.007799, n^3 f = 1.68469
n=7: omega = 0.489796 hartree, R^2 = 0.014743 bohr^2, f = 0.004814, n^3 f = 1.65119
n=8: omega = 0.492188 hartree, R^2 = 0.009702 bohr^2, f = 0.003183, n^3 f = 1.62991
n=9: omega = 0.493827 hartree, R^2 = 0.006731 bohr^2, f = 0.002216, n^3 f = 1.61554
n=10: omega = 0.495000 hartree, R^2 = 0.004865 bohr^2, f = 0.001605, n^3 f = 1.60537
g0 = df/dE at threshold = 1.562935 1/hartree; g_11 = 1.597893
sum f_n, n=2..10 = 0.557846
sum n^-3, n>=11: lower 0.0045079, upper 0.0045351
tail: lower 0.007046, upper 0.007247
discrete sum bracket: 0.564892 to 0.565093
discrete sum = 0.56500415
k=1 1/bohr: E = 0.5 hartree, omega = 1 hartree = 27.2114 eV
k=1: K formula 0.3118194, ODE 0.3118194 (a.u.)
k=1: A formula 0.845494, ODE 0.845493 (a.u.)
k=1: N_E^2 = 0.890552 (a.u.), df/dE = 0.230905 1/hartree
theta = 1 pi/16: integrand = 0.291359
theta = 2 pi/16: integrand = 0.495550
theta = 3 pi/16: integrand = 0.554211
theta = 4 pi/16: integrand = 0.461811
theta = 5 pi/16: integrand = 0.276487
theta = 6 pi/16: integrand = 0.099230
theta = 7 pi/16: integrand = 0.011107
continuum, Simpson 8 intervals = 0.43497
continuum, accurate = 0.43499585
discrete + continuum = 1.0000000000
S(-1) = 2.00000000 1/hartree, <r^2> = 3 bohr^2
S(+1) = 0.66666667 hartree, <p^2> = 1 bohr^-2
box: h = 0.01 bohr, radius = 200 bohr, f_2 = 0.41621, f_3 = 0.07910
box: strength below E=0 = 0.5651, TRK total = 1.0000
box: E = 0.50132 hartree, df/dE = 0.23002, formula 0.23004 1/hartree
PASS
```
